# Minimum Twice-Frequency Injection for a Binary Pattern in an Oscillator Ising Machine: a numerical check

```python
# Result under test: a binary phase pattern of an oscillator Ising machine,
#   dphi_i/dt = -K sum_j J_ij sin(phi_i-phi_j) - Ks sin(2 phi_i),
# is linearly stable exactly when Ks > lambda_max(M)/2, where
#   M_ij = K (w_ij - delta_ij sum_k w_ik),  w_ij = J_ij s_i s_j,  s_i = cos(phi_i).
# Symbols: J couplings, K coupling rate, Ks twice-frequency injection rate,
# H = -sum_{i<j} J_ij s_i s_j Ising energy. Rates are in units of K (K = 1)
# until they are converted to MHz for printing.
import itertools
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, fsolve

rng = np.random.default_rng(7)


def all_patterns(n):
    return np.array(list(itertools.product([1.0, -1.0], repeat=n)))


def ising_energy(s, J):
    return -0.5 * np.sum((s @ J) * s, axis=-1)


def coupling_jacobian(s, J):
    w = J * np.outer(s, s)
    return w - np.diag(w.sum(axis=1))


def top_eigenvalue(s, J):
    return np.linalg.eigvalsh(coupling_jacobian(s, J))[-1]


def phases(s):
    return np.pi * (1 - s) / 2


def force(phi, J, Ks):
    sn, cs = np.sin(phi), np.cos(phi)
    return -(sn * (cs @ J) - cs * (sn @ J)) - 2 * Ks * sn * cs


def potential(phi, J, Ks):
    diff = phi[:, None] - phi[None, :]
    return -0.5 * np.sum(J * np.cos(diff)) - 0.5 * Ks * np.sum(np.cos(2 * phi))


# Moebius ladder with antiferromagnetic couplings
n = 8
J = np.zeros((n, n))
for i in range(n):
    J[i, (i + 1) % n] = J[(i + 1) % n, i] = -1.0
    J[i, (i + 4) % n] = J[(i + 4) % n, i] = -1.0
ground = np.array([1, 1, -1, 1, -1, -1, 1, -1], dtype=float)
alternating = np.array([1, -1] * 4, dtype=float)
patterns = all_patterns(n)
energies = ising_energy(patterns, J)
thresholds = np.array([top_eigenvalue(s, J) / 2 for s in patterns])
E_min = energies.min()
assert abs(ising_energy(ground, J) - E_min) < 1e-12
thr_ground = top_eigenvalue(ground, J) / 2
thr_alt = top_eigenvalue(alternating, J) / 2
assert abs(thr_ground - (np.sqrt(5) - 1) / 2) < 1e-12
assert abs(thr_alt - 1 / np.sqrt(2)) < 1e-12

# gradient flow, and linearization by finite differences
step = 1e-5
unit = np.eye(n)
point = rng.uniform(0, 2 * np.pi, n)
grad = np.array([(potential(point + step * e, J, 0.8)
                  - potential(point - step * e, J, 0.8)) / (2 * step) for e in unit])
assert np.allclose(-grad, force(point, J, 0.8), atol=1e-7)
for s in (ground, alternating, patterns[37]):
    numeric = np.array([(force(phases(s) + step * e, J, 0.8)
                         - force(phases(s) - step * e, J, 0.8)) / (2 * step)
                        for e in unit]).T
    assert np.allclose(numeric, coupling_jacobian(s, J) - 1.6 * unit, atol=1e-7)

# growth or decay in the full nonlinear flow on both sides of the threshold
measured_rates = []
for s, thr in ((ground, thr_ground), (alternating, thr_alt)):
    for offset in (-0.05, 0.05):
        start = phases(s) + 1e-4 * rng.normal(size=n)
        run = solve_ivp(lambda t, y: force(y, J, thr + offset), (0, 30), start,
                        t_eval=[20, 30], rtol=1e-10, atol=1e-12)
        size = np.linalg.norm(run.y - phases(s)[:, None], axis=0)
        rate = np.log(size[1] / size[0]) / 10
        measured_rates.append(rate)
        assert abs(rate + 2 * offset) < 1e-3

# general bounds, and zero threshold implying a ground state
zero_count = 0
for trial in range(12):
    m = 6
    g = np.triu(rng.normal(size=(m, m)), 1)
    Jr = g + g.T
    if trial % 2:
        Jr = (1 + 0.5 * Jr) * (1 - np.eye(m))
    pats = all_patterns(m)
    E = ising_energy(pats, Jr)
    for s, Es in zip(pats, E):
        lam = top_eigenvalue(s, Jr)
        w = Jr * np.outer(s, s)
        flipped = np.sum(pats != s, axis=1)
        ok = (flipped > 0) & (flipped < m)
        cluster = -(E[ok] - Es) * m / (2 * flipped[ok] * (m - flipped[ok]))
        assert lam >= cluster.max() - 1e-10
        assert lam >= 2 * Es / (m - 1) - 1e-10
        assert lam <= 2 * np.maximum(-w, 0).sum(axis=1).max() + 1e-10
        if lam < 1e-10:
            zero_count += 1
            assert Es <= E.min() + 1e-10
assert zero_count > 0


# quartic coefficient along a critical direction
def quartic(s, v, Ks):
    w = J * np.outer(s, s)
    d4 = (v[:, None] - v[None, :]) ** 4
    return -np.sum(w * d4) / 48 - Ks * np.sum(v ** 4) / 3


v_ground = np.linalg.eigh(coupling_jacobian(ground, J))[1][:, -1]
q_ground = quartic(ground, v_ground, thr_ground)
pair = np.linalg.eigh(coupling_jacobian(alternating, J))[1][:, -2:]
q_alt = [quartic(alternating, pair @ [np.cos(a), np.sin(a)], thr_alt)
         for a in np.linspace(0, np.pi, 41)]
assert q_ground > 0
excess = 0.002
bend_formula = np.sqrt(excess / (4 * q_ground))
bent = fsolve(lambda y: force(y, J, thr_ground - excess / 2),
              phases(ground) + 1.2 * bend_formula * v_ground, xtol=1e-12)
bend_numeric = abs(v_ground @ (bent - phases(ground)))
# higher-order terms leave a small difference, well inside the 5 percent allowed here
assert abs(bend_numeric / bend_formula - 1) < 0.05

# locking range of one oscillator: locked inside |detuning| < Ks, drifting outside
drifts = [solve_ivp(lambda t, y: d - np.sin(2 * y), (0, 100), [0.0],
                    rtol=1e-8, atol=1e-9).y[0, -1] for d in (0.95, 1.05)]
assert drifts[0] < np.pi / 2 and drifts[1] > 5 * np.pi


# carrier-level model before averaging: Floquet exponent of its periodic orbit
def carrier_rate(freq_ratio, Ks, s):
    def rhs(a, phi, P):
        th = phi + a
        sn, cs = np.sin(th), np.cos(th)
        f = -2 * sn * (J @ cs) - 2 * Ks * np.sin(2 * th) * np.cos(2 * a)
        D = np.diag(-2 * cs * (J @ cs) - 4 * Ks * np.cos(2 * th) * np.cos(2 * a))
        D = D + 2 * np.outer(sn, sn) * J
        return f / freq_ratio, D @ P / freq_ratio
    phi0, steps = phases(s), 80
    h = 2 * np.pi / steps
    for _ in range(7):
        y, P = phi0.copy(), np.eye(n)
        for k in range(steps):
            a = k * h
            f1, p1 = rhs(a, y, P)
            f2, p2 = rhs(a + h / 2, y + h / 2 * f1, P + h / 2 * p1)
            f3, p3 = rhs(a + h / 2, y + h / 2 * f2, P + h / 2 * p2)
            f4, p4 = rhs(a + h, y + h * f3, P + h * p3)
            y = y + h / 6 * (f1 + 2 * f2 + 2 * f3 + f4)
            P = P + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
        miss = y - phi0
        phi0 = phi0 - np.linalg.solve(P - np.eye(n), miss)
    assert np.max(np.abs(miss)) < 1e-10
    return freq_ratio / (2 * np.pi) * np.log(np.max(np.abs(np.linalg.eigvals(P))))


# complex-envelope model with amplitude relaxation and nonisochronicity nu
def envelope_growth(F, s, relax, nu):
    h = (J * np.outer(s, s)).sum(axis=1)
    c = (s * np.sqrt(1 + 2 * (h + F) / relax)).astype(complex)
    shift = -nu * (h.mean() + F)
    g = relax / 2 * (1 - 1j * nu)
    for _ in range(25):
        p = np.abs(c) ** 2
        res = g * (1 - p) * c + 1j * shift * c + J @ c + F * np.conj(c)
        A = np.diag(g * (1 - 2 * p) + 1j * shift) + J
        B = np.diag(-g * c ** 2 + F)
        plus, minus = A + B, A - B
        jac = np.block([[plus.real, -minus.imag], [plus.imag, minus.real]])
        d = np.linalg.solve(jac, np.concatenate([res.real, res.imag]))
        c = c - d[:n] - 1j * d[n:]
    assert np.max(np.abs(res)) < 1e-7
    return np.max(np.linalg.eigvals(jac).real)


def envelope_threshold(s, relax, nu):
    return brentq(envelope_growth, 0.3, 1.2, args=(s, relax, nu), xtol=1e-10)


assert abs(envelope_threshold(ground, 1e4, 0.0) - thr_ground) < 2e-3
assert abs(envelope_threshold(alternating, 10.0, 0.5) - thr_alt) < 1e-6


def stiffness(s, Ks):
    return 2 * Ks * np.eye(n) - coupling_jacobian(s, J)


def noisy_run(start, Ks, D, dt, steps):
    phi = start.copy()
    for _ in range(steps):
        phi += dt * force(phi, J, Ks)
        if D > 0:
            phi += np.sqrt(2 * D * dt) * rng.standard_normal(phi.shape)
    return phi


def same_readout(phi, s):
    overlap = np.abs(np.sign(np.cos(phi)) @ s)
    return np.mean(overlap > n - 0.5)


def ground_readout(phi):
    return np.mean(ising_energy(np.sign(np.cos(phi)), J) < E_min + 0.5)


# static detuning response, phase-noise covariance, linewidth relation
detuning = 1e-3 * rng.normal(size=n)
shifted = fsolve(lambda y: force(y, J, 1.0) + detuning, phases(ground), xtol=1e-13)
assert np.allclose(shifted - phases(ground),
                   np.linalg.solve(stiffness(ground, 1.0), detuning), atol=1e-6)
cloud = noisy_run(np.tile(phases(ground), (4000, 1)), 1.0, 0.01, 0.01, 800)
var_numeric = np.sum(np.mean((cloud - phases(ground)) ** 2, axis=0))
var_formula = 0.01 * np.trace(np.linalg.inv(stiffness(ground, 1.0)))
# sampling error, finite time step and weak anharmonicity: a few percent
assert abs(var_numeric / var_formula - 1) < 0.07
# free diffusion D = 1: spectrum falls to half its peak at frequency D/(2 pi)
peak = quad(lambda t: np.exp(-t), 0, 40)[0]
half = quad(lambda t: np.exp(-t) * np.cos(t), 0, 40, limit=200)[0]
assert abs(half / peak - 0.5) < 1e-8

# device numbers: rough values in the regime of spin-Hall nano-oscillators
f0_GHz, K_MHz, relax_MHz = 10.0, 40.0, 400.0
linewidth_MHz, spread_MHz, nu = 1.0, 1.0, 0.1
ratio = f0_GHz * 1e3 / K_MHz
D = np.pi * linewidth_MHz / (2 * np.pi * K_MHz)
relax = relax_MHz / K_MHz
Ks_mid = 0.5 * (thr_ground + thr_alt)
averaged = 2 * thr_ground - 2.0
err = abs(carrier_rate(ratio, 1.0, ground) - averaged)
err_fast = abs(carrier_rate(10 * ratio, 1.0, ground) - averaged)
assert err < 0.15 and err_fast < 0.2 * err + 1e-6

print(f"carrier f0 = {f0_GHz:.1f} GHz, injection = {2*f0_GHz:.1f} GHz")
print(f"K/2pi = {K_MHz:.1f} MHz, amplitude relaxation/2pi = {relax_MHz:.0f} MHz")
print(f"linewidth = {linewidth_MHz:.1f} MHz, rms frequency spread = {spread_MHz:.1f} MHz")
print(f"nonisochronicity = {nu:.2f}, phase diffusion D/K = {D:.4f}")
print("ground pattern:", "".join("+" if x > 0 else "-" for x in ground),
      f" H = {ising_energy(ground, J):.0f}")
print("alternating pattern:", "".join("+" if x > 0 else "-" for x in alternating),
      f" H = {ising_energy(alternating, J):.0f}")
print("eigenvalues of M/K, ground:",
      np.array2string(np.linalg.eigvalsh(coupling_jacobian(ground, J)), precision=3,
                      suppress_small=True, max_line_width=120))
for name, thr in (("ground", thr_ground), ("alternating", thr_alt)):
    print(f"{name}: lambda_max/K = {2*thr:.5f}, threshold Ks/K = {thr:.5f}")
    print(f"  Ks/2pi = {thr*K_MHz:.2f} MHz, full locking range at f0 = {2*thr*K_MHz:.2f} MHz")
print("H : number of patterns : lowest and highest threshold Ks/K")
for E in np.unique(np.round(energies)):
    pick = np.abs(energies - E) < 0.5
    print(f"  {E:.0f} : {pick.sum()} : {thresholds[pick].min():.4f} {thresholds[pick].max():.4f}")
excited = energies > E_min + 0.5
print(f"lowest threshold of any excited pattern Ks/K = {thresholds[excited].min():.5f}")
print("measured rates/K at threshold -0.05, +0.05 (ground, then alternating):",
      " ".join(f"{r:.4f}" for r in measured_rates))
print(f"random-graph patterns with zero threshold, all ground states: {zero_count}")
print(f"quartic coefficient/K, ground = {q_ground:.5f}")
print(f"quartic coefficient/K, alternating = {min(q_alt):.5f} to {max(q_alt):.5f}")
print(f"bend at lambda_max-2Ks = {excess} K: formula {bend_formula:.4f}, "
      f"numeric {bend_numeric:.4f} rad")
print(f"averaging error of slowest rate at Ks=K: {err:.5f} K = {err*K_MHz:.3f} MHz")
print(f"same error at ten times the carrier frequency: {err_fast:.6f} K")
for value in (0.0, nu):
    t = envelope_threshold(ground, relax, value)
    print(f"ground threshold with amplitudes, nu={value:.1f}: Ks/K = {t:.5f}, "
          f"{t*K_MHz:.2f} MHz")
hold_steps, dt = 5000, 0.02
hold_us = hold_steps * dt / (2 * np.pi * K_MHz)
print(f"noisy runs: 500 copies, duration {hold_us:.3f} us")
for Ks in (Ks_mid, 1.0):
    inv = np.linalg.inv(stiffness(ground, Ks))
    soft = 2 * Ks - 2 * thr_ground
    noise = np.sqrt(D * np.diag(inv).max())
    static = spread_MHz / K_MHz * np.sqrt(np.diag(inv @ inv).max())
    stable = thresholds < Ks - 1e-9
    print(f"Ks/K = {Ks:.4f} ({Ks*K_MHz:.2f} MHz): slowest decay/2pi = {soft*K_MHz:.2f} MHz")
    print(f"  stable patterns: {np.sum(stable & ~excited)} ground, {np.sum(stable & excited)} excited")
    print(f"  worst-site rms phase: noise {noise:.3f} rad, detuning {static:.3f} rad (linear)")
    for name, s in (("ground", ground), ("alternating", alternating)):
        end = noisy_run(np.tile(phases(s), (500, 1)), Ks, D, dt, hold_steps)
        print(f"  from {name}: same readout {same_readout(end, s):.3f}, "
              f"any ground readout {ground_readout(end):.3f}")
start = phases(alternating) + 0.05 * rng.normal(size=(200, n))
end = noisy_run(start, Ks_mid, 0.0, 0.05, 8000)
print(f"noise-free from alternating, Ks/K = {Ks_mid:.4f}: same readout "
      f"{same_readout(end, alternating):.3f}, ground {ground_readout(end):.3f}")
print(f"  largest phase distance from 0 or pi = {np.max(np.arcsin(np.abs(np.sin(end)))):.3f} rad, "
      f"largest residual rate = {np.max(np.abs(force(end, J, Ks_mid))):.1e} K")
print("success")
```

Running it gives:

```
carrier f0 = 10.0 GHz, injection = 20.0 GHz
K/2pi = 40.0 MHz, amplitude relaxation/2pi = 400 MHz
linewidth = 1.0 MHz, rms frequency spread = 1.0 MHz
nonisochronicity = 0.10, phase diffusion D/K = 0.0125
ground pattern: ++-+--+-  H = -8
alternating pattern: +-+-+-+-  H = -4
eigenvalues of M/K, ground: [-5.414 -3.414 -3.236 -2.586 -2.    -0.586  0.     1.236]
ground: lambda_max/K = 1.23607, threshold Ks/K = 0.61803
  Ks/2pi = 24.72 MHz, full locking range at f0 = 49.44 MHz
alternating: lambda_max/K = 1.41421, threshold Ks/K = 0.70711
  Ks/2pi = 28.28 MHz, full locking range at f0 = 56.57 MHz
H : number of patterns : lowest and highest threshold Ks/K
  -8 : 8 : 0.6180 0.6180
  -6 : 16 : 1.2934 1.2934
  -4 : 18 : 0.7071 1.2398
  -2 : 48 : 1.3879 1.9405
  -0 : 72 : 1.4516 2.2932
  2 : 48 : 1.5633 2.0596
  4 : 28 : 1.7071 2.3660
  6 : 16 : 2.5431 2.5431
  12 : 2 : 2.7071 2.7071
lowest threshold of any excited pattern Ks/K = 0.70711
measured rates/K at threshold -0.05, +0.05 (ground, then alternating): 0.1000 -0.1000 0.1000 -0.1000
random-graph patterns with zero threshold, all ground states: 14
quartic coefficient/K, ground = 0.02500
quartic coefficient/K, alternating = 0.01562 to 0.01562
bend at lambda_max-2Ks = 0.002 K: formula 0.1414, numeric 0.1413 rad
averaging error of slowest rate at Ks=K: 0.00006 K = 0.002 MHz
same error at ten times the carrier frequency: 0.000001 K
ground threshold with amplitudes, nu=0.0: Ks/K = 0.56242, 22.50 MHz
ground threshold with amplitudes, nu=0.1: Ks/K = 0.56869, 22.75 MHz
noisy runs: 500 copies, duration 0.398 us
Ks/K = 0.6626 (26.50 MHz): slowest decay/2pi = 3.56 MHz
  stable patterns: 8 ground, 0 excited
  worst-site rms phase: noise 0.193 rad, detuning 0.137 rad (linear)
  from ground: same readout 1.000, any ground readout 1.000
  from alternating: same readout 1.000, any ground readout 0.000
Ks/K = 1.0000 (40.00 MHz): slowest decay/2pi = 30.56 MHz
  stable patterns: 8 ground, 2 excited
  worst-site rms phase: noise 0.083 rad, detuning 0.017 rad (linear)
  from ground: same readout 1.000, any ground readout 1.000
  from alternating: same readout 1.000, any ground readout 0.000
noise-free from alternating, Ks/K = 0.6626: same readout 1.000, ground 0.000
  largest phase distance from 0 or pi = 0.564 rad, largest residual rate = 1.6e-04 K
success
```
